# Oxide precipitates, dissolved iron and the temperature limit of relaxation gettering: test program

```python
# RESULT UNDER TEST
# Iron dissolved in silicon at concentration C gains g = kT ln(C/Cs) per atom
# on joining bulk iron silicide. Cs is the solubility. If C < Cs, flat
# or convex oxide that silicide wets only partially cannot make silicide
# precipitation favourable. Oxide that silicide wets completely can hold a
# bounded silicide film even then; that case is not tested here.
# With Cs = A exp(-H/kT) and total iron C0, the solvus is
# Ts = H/(k ln(A/C0)). Below Ts the loss rate is 4 pi n a D (C-Cs), where
# n is precipitate density, a the sink radius and D the iron diffusivity.
# Energies are in eV, concentrations in cm^-3, D in cm^2/s. Nucleus sizes are
# in nm. Material parameters are rounded, rough values for Fe in silicon.
# The solubility law is a high-temperature fit; below about 1100 K it is an
# extrapolation and can be off by much more than rounding.
import numpy as np
from scipy.constants import k, e, h, m_e, zero_Celsius
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

KB = k / e
H_SOL, A_SOL, SITES = 2.9, 8e25, 5e22
D_PRE, E_DIFF = 1e-3, 0.67
C0, N_OX, R_OX = 1e13, 1e9, 50e-7
GAMMA, OMEGA, THETA = 3.0, 0.038, np.radians(60)
HOLD, HOT = 1800.0, 1400.0
OMEGA_CM = OMEGA * 1e-21
S_SOL = KB * np.log(A_SOL / SITES)


def solubility(T):
    return A_SOL * np.exp(-H_SOL / (KB * T))


def diffusivity(T):
    return D_PRE * np.exp(-E_DIFF / (KB * T))


def solvus(iron, factor=1.0):
    return H_SOL / (KB * np.log(factor * A_SOL / iron))


def tau(T, radius=R_OX):
    return 1 / (4 * np.pi * N_OX * radius * diffusivity(T))


TS = solvus(C0)


def drive(T):
    return H_SOL * (1 - T / TS)


# Exact counting of arrangements: thermodynamic driving force and solvus.
def log_ways(sites, largest):
    i = np.arange(1, largest + 1)
    return np.concatenate([[0.0], np.cumsum(np.log((sites - i + 1) / i))])


N_FE = 2000
moved = np.arange(N_FE + 1)
ways = log_ways(N_FE * SITES / C0, N_FE)


def counted_energy(T):
    return -moved * (H_SOL - T * S_SOL) - KB * T * ways[::-1]


for ratio in (0.85, 0.95, 0.99, 1.01, 1.1, 1.25):
    T = ratio * TS
    F = counted_energy(T)
    expected = N_FE * min(1.0, solubility(T) / C0)
    assert abs(N_FE - np.argmin(F) - expected) <= 1.5
    assert abs(F[1] - F[0] + drive(T)) < 1e-6

# Curvature: include the surface energy of one spherical particle.
T = 0.85 * TS
surface = GAMMA * (36 * np.pi)**(1 / 3) * (OMEGA * moved)**(2 / 3)
F = counted_energy(T) + surface
best = 500 + np.argmin(F[500:])
size = (3 * OMEGA * best / (4 * np.pi))**(1 / 3)
curved = solubility(T) * np.exp(2 * GAMMA * OMEGA / (size * KB * T))
assert abs(N_FE - best - N_FE * curved / C0) <= 1.5


# Nucleus on a flat oxide surface, with geometry from quadrature.
def shape_factor(theta):
    c = np.cos(theta)
    return (2 + c) * (1 - c)**2 / 4


def cap_energy(a, theta, g):
    outer = quad(lambda p: 2 * np.pi * a * a * np.sin(p), 0, theta)[0]
    volume = quad(lambda z: np.pi * (a*a - z*z), a*np.cos(theta), a)[0]
    base = np.pi * (a * np.sin(theta))**2
    return GAMMA * (outer - np.cos(theta) * base) - volume * g / OMEGA


def barrier(T, theta=THETA):
    return (16 * np.pi * GAMMA**3 * OMEGA**2 * shape_factor(theta)
            / (3 * drive(T)**2))


for theta in np.radians([30, 60, 90, 120]):
    g = drive(900.0)
    top = minimize_scalar(lambda a: -cap_energy(a, theta, g),
                          bounds=(0.01, 0.7), method="bounded")
    assert abs(-top.fun / barrier(900.0, theta) - 1) < 1e-5
    rising = [cap_energy(a, theta, drive(1200.0))
              for a in np.linspace(0.05, 20, 40)]
    assert rising[0] > 0 and np.all(np.diff(rising) > 0)


# Random silicide shapes on a convex oxide platelet (spheroid).
def revolved_area(r, angle):
    x, z = r * np.sin(angle), r * np.cos(angle)
    return np.sum(np.pi * (x[1:] + x[:-1]) * np.hypot(np.diff(x), np.diff(z)))


rng = np.random.default_rng(4)
area_ratios = []
for trial in range(200):
    edge = rng.uniform(0.2, 3.0)
    p = np.linspace(0, edge, 2000)
    oxide = 1 / np.sqrt((np.sin(p) / 50)**2 + (np.cos(p) / 5)**2)
    wave = 1 + np.sin(rng.uniform(0, 8) * p + rng.uniform(0, 6))
    bump = 10**rng.uniform(-3, 0) * (1 - p / edge) * wave
    area_ratios.append(revolved_area(oxide * (1 + bump), p)
                       / revolved_area(oxide, p))
assert min(area_ratios) >= 1


# Radial diffusion around one sink in a spherical cell.
def cell_modes(radius):
    outer = (3 / (4 * np.pi * N_OX))**(1 / 3)
    edges = np.geomspace(radius, outer, 101)
    vol = 4 * np.pi / 3 * np.diff(edges**3)
    mid = ((edges[1:]**3 + edges[:-1]**3) / 2)**(1 / 3)
    link = 4 * np.pi / (1 / mid[:-1] - 1 / mid[1:])
    diag = np.zeros(100)
    diag[:-1] += link
    diag[1:] += link
    diag[0] += 4 * np.pi / (1 / radius - 1 / mid[0])
    matrix = np.diag(diag) - np.diag(link, 1) - np.diag(link, -1)
    lam, vec = np.linalg.eigh(matrix / np.sqrt(np.outer(vol, vol)))
    return lam, vec.T @ np.sqrt(vol), vol.sum()


A_FINAL = (3 * OMEGA * C0 / (4 * np.pi * N_OX))**(1 / 3)
cell_left = []
for radius in (R_OX, A_FINAL * 1e-7):
    lam, weight, volume = cell_modes(radius)
    left = np.sum(weight**2 * np.exp(-lam * diffusivity(900.0)
                                     * tau(900.0, radius))) / volume
    cell_left.append(left)
    assert abs(left / np.exp(-1) - 1) < 0.03


# Cooling from the solvus to 400 K, sink law against the full cell.
def cooled_left(rate):
    def slope(s, y):
        T = TS - s
        return [-(y[0] - solubility(T) / C0) / (tau(T) * rate)]
    run = solve_ivp(slope, (0, TS - 400), [1.0], method="LSODA",
                    rtol=1e-8, atol=1e-12)
    assert run.success
    return run.y[0, -1]


def cell_cooled_left(rate):
    lam, weight, volume = cell_modes(R_OX)
    temps = np.linspace(TS, 400, 6001)
    step = (temps[0] - temps[1]) / rate
    amp = np.zeros_like(lam)
    for warm, cool in zip(temps[:-1], temps[1:]):
        amp += weight * (solubility(warm) - solubility(cool)) / C0
        amp *= np.exp(-lam * diffusivity((warm + cool) / 2) * step)
    return solubility(400.0) / C0 + np.sum(amp * weight) / volume


for rate in (1.0, 10.0, 100.0):
    assert abs(cooled_left(rate) - cell_cooled_left(rate)) < 0.01


# Isothermal holds: oxide-sized sink and compact growing silicide.
def fast_left(T):
    s = solubility(T) / C0
    return 1.0 if s >= 1 else s + (1 - s) * np.exp(-HOLD / tau(T))


def slow_left(T):
    if T >= TS:
        return 1.0
    seed = max(0.3, 1.05 * 2 * GAMMA * OMEGA / drive(T))

    def slope(t, y):
        a = A_FINAL * y[0]**(1 / 3)
        s = solubility(T) / C0 * np.exp(2 * GAMMA * OMEGA / (a * KB * T))
        return [(1 - y[0] - s) / tau(T, a * 1e-7)]
    run = solve_ivp(slope, (0, HOLD), [(seed / A_FINAL)**3],
                    method="LSODA", rtol=1e-8, atol=1e-12)
    assert run.success
    return 1 - run.y[0, -1]


scan = np.arange(600.0, 1081.0, 5.0)
fast = np.array([fast_left(T) for T in scan])
slow = np.array([slow_left(T) for T in scan])
i_fast, i_slow = np.argmin(fast), np.argmin(slow)
assert 0 < i_fast < len(scan) - 1 and 0 < i_slow < len(scan) - 1


# Dissolution of the silicide on reheating, by integration over its radius.
def release_time(curvature):
    def integrand(a):
        s = solubility(HOT)
        if curvature:
            s *= np.exp(2 * GAMMA * OMEGA / (a * KB * HOT))
        dissolved = C0 * (1 - (a / A_FINAL)**3)
        atoms_per_nm = 4 * np.pi * a * a / OMEGA
        flux = 4*np.pi * a*1e-7 * diffusivity(HOT) * (s - dissolved)
        return atoms_per_nm / flux
    return quad(integrand, 0.05, A_FINAL)[0]


release_formula = ((A_FINAL * 1e-7)**2
                   / (2 * diffusivity(HOT) * OMEGA_CM * solubility(HOT)))
release_flat, release_curved = release_time(False), release_time(True)
assert abs(release_flat / release_formula - 1) < 0.01
assert release_curved < release_flat

# Segregation to oxide interface sites without any silicide.
T_SEG = 1200.0
trap_sites = N_OX * 4 * np.pi * R_OX**2 * 1e15
bind_half = KB * T_SEG * np.log(SITES / trap_sites)
trap_ways = log_ways(N_FE * trap_sites / C0, N_FE)
F = -moved * bind_half - KB * T_SEG * (trap_ways + ways[::-1])
assert abs(np.argmin(F) / N_FE - 0.5) < 0.02
trap_ratio = trap_sites / SITES * np.exp(1.0 / (KB * T_SEG))


# Upper bound on solubility increase by acceptors and boron pairing.
# Rough gap 1.2 eV - 0.0003 eV/K * T, free-electron band masses,
# pair binding 0.6 eV and four pair orientations.
def carriers(T, acceptors):
    states = 2 * (2 * np.pi * m_e * k * T / h**2)**1.5 * 1e-6
    ni = states * np.exp(-(1.2 - 3e-4 * T) / (2 * KB * T))
    return ni, acceptors / 2 + np.hypot(acceptors / 2, ni)


def doping_bound(T, acceptors):
    ni, p = carriers(T, acceptors)
    pairs = 4 * acceptors / SITES * np.exp(0.6 / (KB * T))
    return p / ni * (1 + pairs)


for acceptors in (1e15, 1e19):
    ni, p = carriers(TS, acceptors)
    pair = 4 * acceptors / SITES * np.exp(0.6 / (KB * TS))
    for charged_ratio in np.logspace(-4, 4, 17):
        total = 1 + charged_ratio * p / ni * (1 + pair)
        assert total / (1 + charged_ratio) <= doping_bound(TS, acceptors)
doped_solvus = brentq(
    lambda T: np.log(solubility(T) * doping_bound(T, 1e19) / C0), 700, TS)
nucleation_T = brentq(lambda T: barrier(T) - 25 * KB * T, 800, TS - 1)
critical_a = 2 * GAMMA * OMEGA / drive(nucleation_T)
critical_atoms = (4 * np.pi * critical_a**3 / 3
                  * shape_factor(THETA) / OMEGA)

print("INPUTS (rounded, rough)")
print(f"solution enthalpy {H_SOL} eV; prefactor {A_SOL:.0e} cm^-3")
print(f"diffusion prefactor {D_PRE:.0e} cm2/s; barrier {E_DIFF} eV")
print(f"iron {C0:.0e} cm^-3; interstitial sites {SITES:.0e} cm^-3")
print(f"oxide density {N_OX:.0e} cm^-3; radius {R_OX*1e7:.0f} nm")
print(f"interface energy {GAMMA} eV/nm2; volume per Fe {OMEGA} nm3")
print(f"contact angle {np.degrees(THETA):.0f} deg; hold {HOLD:.0f} s")
print("SOLVUS")
print(f"Ts = {TS:.1f} K = {TS-zero_Celsius:.0f} C")
for iron in (1e11, 1e12, 1e14):
    print(f"Ts for iron {iron:.0e} cm^-3 = {solvus(iron):.0f} K")
print("HOLDS: T K | Cs cm^-3 | g eV | tau s | fast % left | slow % left")
for T in (1400., 1200., 1050., 1000., 900., 800., 700., 600.):
    print(f"{T:.0f} | {solubility(T):.2e} | {drive(T):.3f} | {tau(T):.3g}"
          f" | {100*fast_left(T):.3g} | {100*slow_left(T):.3g}")
for name, i, left in (("fast", i_fast, fast), ("slow", i_slow, slow)):
    print(f"best {name} hold {scan[i]:.0f} K = {scan[i]-zero_Celsius:.0f} C;"
          f" {100*left[i]:.3g} % left")
print(f"final compact silicide radius {A_FINAL:.2f} nm")
print(f"iron atoms per oxide precipitate {C0/N_OX:.0f}")
print("COOLING from Ts to 400 K, oxide-sized sink")
for rate in (0.1, 1.0, 10.0, 100.0):
    print(f"{rate:g} K/s: {100*cooled_left(rate):.3g} % left dissolved")
print("NUCLEATION")
print(f"shape factor {shape_factor(THETA):.4f}")
print(f"barrier at 900 K {barrier(900.0):.3f} eV")
print(f"barrier is 25 kT at {nucleation_T:.0f} K")
print(f"undercooling there {TS-nucleation_T:.0f} K")
print(f"critical radius {critical_a:.2f} nm; {critical_atoms:.0f} Fe atoms")
print(f"RELEASE at {HOT:.0f} K")
print(f"flat-interface solubility: {release_formula:.3f} s")
print(f"with curvature: {release_curved:.3f} s")
print("CHECKS AND NEGLECTED EFFECTS")
print(f"cell fraction after tau, 50 nm sink {cell_left[0]:.4f}")
print(f"same, compact silicide sink {cell_left[1]:.4f}; exp(-1)"
      f" {np.exp(-1):.4f}")
print(f"interface sites {trap_sites:.2e} cm^-3 (1e15 per cm2)")
print(f"binding to trap half at {T_SEG:.0f} K: {bind_half:.2f} eV")
print(f"silicide binding free energy there {H_SOL-T_SEG*S_SOL:.2f} eV")
print(f"trapped/dissolved for 1 eV binding {trap_ratio:.1e}")
print(f"solubility x2: Ts {solvus(C0, 2):.0f} K;"
      f" x0.5: {solvus(C0, 0.5):.0f} K")
print(f"1e15 cm^-3 boron: Cs rise at Ts below"
      f" {100*(doping_bound(TS, 1e15)-1):.2g} %")
print(f"1e19 cm^-3 boron: Ts not below {doped_solvus:.0f} K")
print(f"20 um layer, L^2/D at best slow hold"
      f" {(20e-4)**2/diffusivity(scan[i_slow]):.0f} s")
print("finished without a failed check")
```

Printed output:

```
INPUTS (rounded, rough)
solution enthalpy 2.9 eV; prefactor 8e+25 cm^-3
diffusion prefactor 1e-03 cm2/s; barrier 0.67 eV
iron 1e+13 cm^-3; interstitial sites 5e+22 cm^-3
oxide density 1e+09 cm^-3; radius 50 nm
interface energy 3.0 eV/nm2; volume per Fe 0.038 nm3
contact angle 60 deg; hold 1800 s
SOLVUS
Ts = 1132.7 K = 860 C
Ts for iron 1e+11 cm^-3 = 981 K
Ts for iron 1e+12 cm^-3 = 1051 K
Ts for iron 1e+14 cm^-3 = 1228 K
HOLDS: T K | Cs cm^-3 | g eV | tau s | fast % left | slow % left
1400 | 2.91e+15 | -0.684 | 4.11 | 100 | 100
1200 | 5.29e+13 | -0.172 | 10.4 | 100 | 100
1050 | 9.63e+11 | 0.212 | 26.2 | 9.63 | 18.3
1000 | 1.94e+11 | 0.340 | 37.9 | 1.94 | 6.68
900 | 4.61e+09 | 0.596 | 89.9 | 0.0461 | 30.8
800 | 4.30e+07 | 0.852 | 265 | 0.112 | 77.3
700 | 1.06e+05 | 1.108 | 1.06e+03 | 18.3 | 96.6
600 | 3.50e+01 | 1.364 | 6.75e+03 | 76.6 | 99.7
best fast hold 845 K = 572 C; 0.00515 % left
best slow hold 995 K = 722 C; 6.63 % left
final compact silicide radius 4.49 nm
iron atoms per oxide precipitate 10000
COOLING from Ts to 400 K, oxide-sized sink
0.1 K/s: 0.000182 % left dissolved
1 K/s: 0.637 % left dissolved
10 K/s: 52.1 % left dissolved
100 K/s: 93.6 % left dissolved
NUCLEATION
shape factor 0.1562
barrier at 900 K 0.288 eV
barrier is 25 kT at 1050 K
undercooling there 83 K
critical radius 1.07 nm; 21 Fe atoms
RELEASE at 1400 K
flat-interface solubility: 0.236 s
with curvature: 0.118 s
CHECKS AND NEGLECTED EFFECTS
cell fraction after tau, 50 nm sink 0.3625
same, compact silicide sink 0.3674; exp(-1) 0.3679
interface sites 3.14e+14 cm^-3 (1e15 per cm2)
binding to trap half at 1200 K: 1.95 eV
silicide binding free energy there 2.14 eV
trapped/dissolved for 1 eV binding 1.0e-04
solubility x2: Ts 1107 K; x0.5: 1160 K
1e15 cm^-3 boron: Cs rise at Ts below 0.026 %
1e19 cm^-3 boron: Ts not below 1038 K
20 um layer, L^2/D at best slow hold 10 s
finished without a failed check
```
